# Appendix: Electronic softening of many-valley silicon and temperature compensation

## 1. Result and conventions

Conduction electrons in n-type silicon occupy six equivalent valleys on the $\langle100\rangle$ axes. Let $n$ be their total density, $\mu$ their chemical potential and

$$D=\left(\frac{\partial n}{\partial\mu}\right)_T ,$$

where $n$ counts all six valleys and both spins. With the uniaxial deformation potential $\Xi_u$, the carriers change the isothermal elastic constants by

$$\Delta c_{11}=-\frac{2}{9}D\,\Xi_u^2,\qquad \Delta c_{12}=+\frac{1}{9}D\,\Xi_u^2,\qquad \Delta c_{44}=0. \tag{1}$$

The derivation rests on these premises.

1. The crystal is homogeneously strained. The strain $\varepsilon$ is the Green–Lagrange tensor, and all densities refer to the volume of the reference state $\varepsilon=0$.
2. The reference state is the doped crystal without external load. Lattice and electronic stresses cancel there, so the total free energy density has no term linear in $\varepsilon$.
3. Strain shifts each valley rigidly and linearly. The density of states of a valley, measured from its own edge, does not change.
4. The donors are fully ionised and the crystal is neutral, so $n$ is fixed under strain.
5. Electrons pass between valleys fast enough to keep one common chemical potential during the deformation.
6. The carriers are independent electrons, and their free energy adds to that of the lattice.

For a cubic crystal the quadratic part of the free energy density is

$$f_2=\frac{c_{11}}{2}\left(\varepsilon_{xx}^2+\varepsilon_{yy}^2+\varepsilon_{zz}^2\right)+c_{12}\left(\varepsilon_{xx}\varepsilon_{yy}+\varepsilon_{yy}\varepsilon_{zz}+\varepsilon_{zz}\varepsilon_{xx}\right)+2c_{44}\left(\varepsilon_{xy}^2+\varepsilon_{yz}^2+\varepsilon_{zx}^2\right). \tag{2}$$

The shear components are tensor components, equal to half the engineering shear strains. Hence $c_{11}=\partial^2 f/\partial\varepsilon_{xx}^2$ and $c_{12}=\partial^2 f/\partial\varepsilon_{xx}\partial\varepsilon_{yy}$ at $\varepsilon=0$.

## 2. Free energy of the carriers at fixed density

Number the valleys $i=1,\dots,6$ and let $\delta_i(\varepsilon)$ be the energy shift of valley $i$. Energies are measured from the common unstrained valley edge. If $g_v(E)$ is the density of states of one valley, including spin, its grand potential density is $w(\mu-\delta_i)$ with

$$w(z)=-k_BT\int_0^\infty g_v(E)\,\ln\!\left[1+e^{(z-E)/k_BT}\right]dE .$$

Differentiation under the integral gives

$$w'(z)=-\int_0^\infty\frac{g_v(E)\,dE}{1+e^{(E-z)/k_BT}}=-n_v(z),$$

where $n_v$ is the electron density of the valley. The Helmholtz free energy density at fixed $n$ is therefore

$$f_e(\varepsilon)=\sum_{i=1}^{6}w(\mu-\delta_i)+\mu n,\qquad \sum_{i=1}^{6}n_v(\mu-\delta_i)=n. \tag{3}$$

The second equation determines $\mu(\varepsilon)$. Let the indices $a,b$ denote independent strain components, and write $\partial_a=\partial/\partial\varepsilon_a$. The first derivative is

$$\partial_a f_e=-\sum_i n_v(\mu-\delta_i)\left(\partial_a\mu-\partial_a\delta_i\right)+n\,\partial_a\mu=\sum_i n_v(\mu-\delta_i)\,\partial_a\delta_i .$$

The terms in $\partial_a\mu$ cancel because the valley densities sum to $n$. Since $\delta_i$ is linear in strain, the second derivative acts on the densities:

$$\partial_a\partial_b f_e=\sum_i n_v'(\mu-\delta_i)\left(\partial_b\mu-\partial_b\delta_i\right)\partial_a\delta_i .$$

At $\varepsilon=0$ the valleys are equivalent, so each has $n_v'=D/6$. Differentiating the constraint in (3) gives

$$0=\frac{D}{6}\sum_i\left(\partial_b\mu-\partial_b\delta_i\right),\qquad\text{hence}\qquad \partial_b\mu=\langle\partial_b\delta\rangle,$$

where $\langle\cdot\rangle$ is the unweighted mean over the six valleys. Insertion yields

$$\left.\partial_a\partial_b f_e\right|_{\varepsilon=0}=-D\left[\langle\partial_a\delta\,\partial_b\delta\rangle-\langle\partial_a\delta\rangle\langle\partial_b\delta\rangle\right]. \tag{4}$$

The electronic correction is minus $D$ times a covariance. A shift common to all valleys drops out, because it moves $\mu$ by the same amount and transfers no electrons.

## 3. Evaluation for the six valleys

Let $\hat{\mathbf k}_i$ be the unit vector along the axis of valley $i$. The deformation potentials $\Xi_d$ and $\Xi_u$ are defined by

$$\delta_i=\Xi_d\,\mathrm{tr}\,\varepsilon+\Xi_u\,\hat{\mathbf k}_i\cdot\varepsilon\cdot\hat{\mathbf k}_i .$$

For the pairs of valleys on the three cube axes this gives

| Valley pair | $\partial\delta/\partial\varepsilon_{xx}$ | $\partial\delta/\partial\varepsilon_{yy}$ | $\partial\delta/\partial\varepsilon_{xy}$ |
|---|---|---|---|
| $\pm x$ | $\Xi_d+\Xi_u$ | $\Xi_d$ | 0 |
| $\pm y$ | $\Xi_d$ | $\Xi_d+\Xi_u$ | 0 |
| $\pm z$ | $\Xi_d$ | $\Xi_d$ | 0 |

The last column vanishes because $\varepsilon_{xy}$ enters with the factor $2\hat k_x\hat k_y$, and each valley vector has one nonzero component. The common term $\Xi_d$ does not contribute to the covariance. Each pair carries weight $1/3$, so

$$\Delta c_{11}=-D\,\Xi_u^2\left(\frac13-\frac19\right)=-\frac29D\,\Xi_u^2,$$

$$\Delta c_{12}=-D\,\Xi_u^2\left(0-\frac19\right)=+\frac19D\,\Xi_u^2 .$$

The covariance of $\partial\delta/\partial\varepsilon_{xy}$ with itself is zero, which gives $\Delta c_{44}=0$. This proves (1).

Two combinations separate the volume and shear responses. The bulk modulus $K=(c_{11}+2c_{12})/3$ and the tetragonal shear modulus $c'=(c_{11}-c_{12})/2$ change by

$$\Delta K=0,\qquad \Delta c'=-\frac16D\,\Xi_u^2. \tag{5}$$

Pure dilation leaves the valleys degenerate. Tetragonal shear splits them, and the transfer of electrons into the lowered valleys reduces the free energy cost of the strain.

## 4. Consequence for acoustic modes

Consider a plane wave along $[110]$ in a medium of mass density $\rho$, with unit propagation vector $(1,1,0)/\sqrt2$. Its Christoffel matrix is

$$\frac12\begin{pmatrix}c_{11}+c_{44}&c_{12}+c_{44}&0\\ c_{12}+c_{44}&c_{11}+c_{44}&0\\ 0&0&2c_{44}\end{pmatrix}.$$

The eigenvalues are the moduli $\rho\omega^2/q^2$, where $\omega$ is the angular frequency and $q$ the wave number. Substitution of (1) gives their electronic changes:

| Polarisation | Modulus | Electronic change |
|---|---|---|
| $[110]$ | $(c_{11}+c_{12}+2c_{44})/2$ | $-D\,\Xi_u^2/18$ |
| $[1\bar10]$ | $(c_{11}-c_{12})/2=c'$ | $-D\,\Xi_u^2/6$ |
| $[001]$ | $c_{44}$ | 0 |

These are isothermal changes. To find the adiabatic constants, let $s$ be the entropy density, $s_a=(\partial s/\partial\varepsilon_a)_T$, and $C$ the heat capacity per volume at constant strain. The condition $ds=0$ gives $dT=-(T/C)\sum_b s_b\,d\varepsilon_b$. The stress $\partial_a f$ has temperature derivative $-s_a$, so the adiabatic second derivative exceeds the isothermal one by $Ts_as_b/C$.

Cubic symmetry makes $s_{xx}=s_{yy}=s_{zz}$ and $s_{xy}=0$. The difference is then equal for $c_{11}$ and $c_{12}$ and cancels in $c'$. The modulus of the $[1\bar10]$ polarised wave is therefore the same for isothermal and adiabatic motion, and the expression for $\Delta c'$ in (5) applies to both.

## 5. Temperature dependence of $D$ at fixed density

Now let each valley be parabolic, with density-of-states mass $m_v=(m_lm_t^2)^{1/3}$ formed from its longitudinal mass $m_l$ and transverse mass $m_t$. The total density of states is $A\sqrt E$, with

$$A=\frac{3}{\pi^2}\left(\frac{2m_v}{\hbar^2}\right)^{3/2}.$$

Set $\eta=\mu/k_BT$ and define

$$J_0(\eta)=\int_0^\infty\frac{\sqrt x\,dx}{1+e^{x-\eta}},\qquad J_1=\frac{dJ_0}{d\eta},\qquad J_2=\frac{d^2J_0}{d\eta^2}.$$

Differentiation under the integral gives the convergent forms

$$J_1=\int_0^\infty\frac{\sqrt x\,dx}{4\cosh^2[(x-\eta)/2]},\qquad J_2=\int_0^\infty\frac{\sqrt x\,\tanh[(x-\eta)/2]\,dx}{4\cosh^2[(x-\eta)/2]} .$$

The substitution $E=k_BTx$ then yields

$$n=A(k_BT)^{3/2}J_0,\qquad D=A(k_BT)^{1/2}J_1=\frac{n}{k_BT}\frac{J_1}{J_0}. \tag{6}$$

Although $D$ is a derivative at fixed temperature, its variation with temperature in a doped crystal is taken at fixed $n$. The logarithmic derivative of the first equation in (6) gives

$$0=\frac32+\frac{J_1}{J_0}\frac{d\eta}{d\ln T},\qquad \frac{d\eta}{d\ln T}=-\frac{3J_0}{2J_1}.$$

Applying the same operation to $D$ gives

$$p\equiv\left(\frac{\partial\ln D}{\partial\ln T}\right)_n=\frac12+\frac{J_2}{J_1}\frac{d\eta}{d\ln T}=\frac12-\frac{3J_0J_2}{2J_1^2}. \tag{7}$$

Two limits fix the behaviour at low and high density.

**Low density.** For $\eta\to-\infty$ the Fermi function becomes $e^{\eta-x}$. All three integrals approach $(\sqrt\pi/2)e^\eta$, so $p\to-1$ and $D\to n/k_BT$.

**High density.** For $\eta\to\infty$ the Sommerfeld expansion of $J_0$ and its derivatives reads

$$J_0=\frac23\eta^{3/2}\left(1+\frac{\pi^2}{8\eta^2}+\dots\right),$$

$$J_1=\eta^{1/2}\left(1-\frac{\pi^2}{24\eta^2}+\dots\right),\qquad J_2=\frac{1}{2}\eta^{-1/2}\left(1+\frac{\pi^2}{8\eta^2}+\dots\right).$$

Their combination is

$$\frac{J_0J_2}{J_1^2}=\frac13\left(1+\frac{\pi^2}{3\eta^2}+\dots\right),\qquad p=-\frac{\pi^2}{6\eta^2}+\dots .$$

In both limits $D$ falls as temperature rises. The electronic softening then weakens on heating.

## 6. Condition for doping compensation

Write $c'=c'_L+\Delta c'$, where $c'_L$ is the lattice contribution. For the temperature derivative, take $n$, $\Xi_u$, $m_v$, the dimensions and the mass density as constant. Equations (5) and (7) give the electronic slope

$$s_e\equiv\frac{d\Delta c'}{dT}=-\frac{\Xi_u^2}{6}\left(\frac{\partial D}{\partial T}\right)_n=-\frac{\Xi_u^2D\,p}{6T}. \tag{8}$$

For the $[1\bar10]$ polarised wave at fixed $q$, $\omega=q\sqrt{c'/\rho}$. Its temperature coefficient is

$$\frac1\omega\frac{d\omega}{dT}=\frac{1}{2c'}\left(\frac{dc'_L}{dT}+s_e\right). \tag{9}$$

The linear temperature coefficient therefore vanishes when

$$\frac{dc'_L}{dT}=-s_e . \tag{10}$$

Where $p<0$, the electronic slope is positive and can cancel a negative lattice slope. The $[001]$ polarised wave has no electronic slope within the same premises, so doping does not provide this compensation for it.

Condition (10) also limits the slope that doping can cancel. At fixed temperature, (6) and (8) make $s_e$ proportional to $-J_1p$. This product approaches $(\sqrt\pi/2)e^\eta$ for $\eta\to-\infty$ and $(\pi^2/6)\eta^{-3/2}$ for $\eta\to\infty$. It is continuous, positive near both ends and tends to zero at both, so it has a positive maximum at a finite $\eta$.

Since $J_1>0$, the density rises monotonically with $\eta$, and this maximum belongs to a finite density. By the intermediate value theorem, every positive $s_e$ below the maximum occurs for at least two densities. A negative lattice slope can be cancelled if its magnitude does not exceed the maximum of $s_e$.

## 7. Numerical illustration: degenerate phosphorus-doped silicon

Take a phosphorus-doped silicon model with $n=$ 7 × 10¹⁹ cm⁻³ at 300 K. The assumed parameters are $\Xi_u=$ 9 eV and $m_v/m_e=$ 0.3, where $m_e$ is the free-electron mass. The lattice constants are set to the compiled values $c_{11}=$ 165.64 GPa, $c_{12}=$ 63.94 GPa and $c_{44}=$ 79.51 GPa (Oses 2018, temperature not stated). Their use as the lattice part at the chosen temperature is an assumption of the model.

The zero-temperature Fermi energy follows from $n=\frac23AE_F^{3/2}$:

$$E_F=\frac{\hbar^2}{2m_v}\left(\frac{\pi^2n}{2}\right)^{2/3}.$$

It equals 62.5 meV. Equation (6) then requires

$$J_0(\eta)=\frac23\left(\frac{E_F}{k_BT}\right)^{3/2},$$

whose solution is $\eta=$ 2.00. The chemical potential lies above the valley edge, as the degenerate setting demands. The integrals give $D=$ 1.40 × 10²¹ eV⁻¹ cm⁻³ and $p=$ −0.325.

Equation (1) gives the following constants:

| Constant | Lattice part (GPa) | Electronic change (GPa) | Sum (GPa) |
|---|---|---|---|
| $c_{11}$ | 165.64 | −4.05 | 161.59 |
| $c_{12}$ | 63.94 | 2.02 | 65.96 |
| $c_{44}$ | 79.51 | 0 | 79.51 |
| $c'$ | 50.85 | −3.03 | 47.82 |

The relative change of $c'$ is −5.97 percent. From (8), the electronic slope is $s_e=$ 3.29 MPa/K, which contributes 34.4 ppm/K to the frequency coefficient in (9). The $[1\bar10]$ polarised wave of this model is compensated to first order at 300 K if the lattice slope $dc'_L/dT$ equals −3.29 MPa/K.